\section*{Why a Uniform Continuum of Interface Traps Peaks Near Twice Unity}

\section{What is meant by one capture time}

\textbf{Q.} A lossy process with a single time constant $\tau$ has its loss peak at $\omega\tau=1$. If all the interface traps of a capacitor have the same capture time, why should their loss, the conductance divided by $\omega$, peak anywhere else?

\textbf{A.} Because a capture time is not yet a relaxation time. Take an n-type metal--oxide--semiconductor capacitor in depletion, with traps that exchange electrons with the conduction band and with nothing else. A trap level at energy $E$ has occupancy $f$, which obeys
\begin{equation}
\frac{df}{dt}=c\left[n_s(1-f)-n_1 f\right].
\label{rate}
\end{equation}
Here $c$ is the capture coefficient, $n_s$ the electron density at the surface, and $c\,n_1$ the emission rate of a filled trap. An empty trap captures at the rate $c\,n_s$, so its capture time at bias is
\begin{equation}
\tau=\frac{1}{c\,n_{s0}},
\end{equation}
where the subscript 0 marks the steady state. This is the time that all the traps share.

Setting $df/dt=0$ gives $f_0=n_{s0}/(n_{s0}+n_1)$. In equilibrium this must be the Fermi function, so
\begin{equation}
\frac{n_1}{n_{s0}}=e^{\varepsilon},\qquad \varepsilon=\frac{E-E_F}{kT},\qquad f_0=\frac{1}{1+e^{\varepsilon}}.
\end{equation}
A spin degeneracy factor would shift $E$ by a constant, which I absorb into $E$. A disturbed occupancy decays at the rate $c(n_{s0}+n_1)=c\,n_{s0}/f_0$, so its relaxation time is $f_0\tau$. Emission helps the trap to relax, and a higher level emits faster. One capture time therefore gives a whole range of relaxation times.

\section{The response of one level}

\textbf{Q.} That is free decay. Show me that the same time governs the response to an alternating voltage.

\textbf{A.} Let the surface potential change by $\delta\psi\,e^{j\omega t}$, positive when it attracts electrons. Two assumptions enter. The free electrons stay in equilibrium with the bulk, so $n_s=n_{s0}\exp(q\delta\psi/kT)$. The trap level moves rigidly with the band edge, so $n_1$ is constant. For $q|\delta\psi|\ll kT$,
\begin{equation}
\delta n_s=n_{s0}\frac{q\,\delta\psi}{kT}.
\end{equation}
Keeping first-order terms in (\ref{rate}) and using $n_{s0}+n_1=n_{s0}/f_0$,
\begin{align}
j\omega\,\delta f&=c\left[(1-f_0)\,\delta n_s-(n_{s0}+n_1)\,\delta f\right]\\
&=\frac1\tau\left[(1-f_0)\frac{q\,\delta\psi}{kT}-\frac{\delta f}{f_0}\right].
\end{align}
Multiply by $\tau f_0$ and collect the terms in $\delta f$:
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\frac{q\,\delta\psi}{kT}.
\label{df}
\end{equation}

With $N$ such traps per area, the trapped charge $-qN\delta f$ is balanced by $+qN\delta f$ on the other side of the circuit. The current is $j\omega qN\delta f$, and the admittance per area is this current divided by $\delta\psi$. Its real part, divided by $\omega$, is
\begin{equation}
\frac{G_p}{\omega}=\frac{q^2N}{kT}f_0(1-f_0)\,h(\omega\tau f_0),\qquad h(s)=\frac{s}{1+s^2}.
\end{equation}
Since $h'(s)=(1-s^2)/(1+s^2)^2$, the peak is at $\omega\tau f_0=1$. Your rule holds for one level, with the relaxation time in it. In terms of the capture time, a level at $E_F$, with $f_0=1/2$, peaks at $\omega\tau=2$. A level $1\,kT$ below $E_F$ has $f_0=0.731$ and peaks at $\omega\tau=1.368$.

\section{Summing the levels}

\textbf{Q.} There are levels on both sides of $E_F$, some slower and some faster. Might the sum not come back to unity?

\textbf{A.} Let the density of traps per area and energy, $D$, be constant over many $kT$ around $E_F$, and let $c$ be the same for all. Replace $N$ by $D\,dE$ and integrate. From $f_0=(1+e^\varepsilon)^{-1}$,
\begin{equation}
\frac{df_0}{dE}=-\frac{1}{kT}\frac{e^\varepsilon}{(1+e^\varepsilon)^2}=-\frac{f_0(1-f_0)}{kT}.
\end{equation}
The weight in (\ref{df}) is thus just $-df_0$. As $E$ runs upward through the continuum, $f_0$ falls from 1 to 0, and reversing the limits removes the minus sign. With $x=\omega\tau$,
\begin{equation}
Y=j\omega q^2D\int_0^1\frac{df}{1+jxf}
=j\omega q^2D\,\frac{\ln(1+jx)}{jx}
=\frac{q^2D}{\tau}\ln(1+jx).
\label{Y}
\end{equation}
Weighted by the response $f(1-f)$ of their levels, the relaxation times $f\tau$ are spread evenly between 0 and $\tau$. Now $\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x$, and $Y=G_p+j\omega C_p$, so
\begin{equation}
\frac{G_p}{\omega}=q^2D\,\frac{\ln(1+x^2)}{2x},\qquad
C_p=q^2D\,\frac{\arctan x}{x}.
\label{main}
\end{equation}

\textbf{Q.} So where is the peak, and is there just one?

\textbf{A.} Write $G_p/\omega=q^2D\,g(x)$. Taking the lossy part of the integral in (\ref{Y}) and substituting $s=xf$,
\begin{equation}
g(x)=\int_0^1\frac{xf}{1+x^2f^2}\,df=\frac1x\int_0^x h(s)\,ds .
\end{equation}
The continuum curve is the running mean of the single-relaxation curve $h$. Differentiating $xg=\int_0^xh\,ds$ gives
\begin{equation}
xg'=h-g,
\end{equation}
so the mean rises while $h$ lies above it. At $x=1$ we have $h=1/2$, but $g=\tfrac12\ln2=0.3466$, so $g$ is still rising.

To count the peaks, use $(xg)'=h$ once more:
\begin{equation}
\left[x(h-g)\right]'=h+xh'-h=xh'.
\end{equation}
The quantity $x(h-g)$ starts at zero, grows up to $x=1$ because $h'>0$ there, and then falls. It equals $x^2/(1+x^2)-\tfrac12\ln(1+x^2)$, which tends to $-\infty$. It therefore crosses zero once, above $x=1$. That crossing is the single maximum of $g$.

At the crossing, with $u=1+x^2$,
\begin{equation}
\ln u=\frac{2(u-1)}{u}=2-\frac2u .
\end{equation}
Exponentiating gives $u\,e^{2/u}=e^2$. Take the reciprocal and multiply by $-2$. With $y=-2/u$ this reads
\begin{equation}
y\,e^{y}=-2e^{-2}.
\end{equation}
One solution is $y=-2$, which means $u=1$ and $x=0$. The other is the principal branch of the Lambert function, $y=W_0(-2e^{-2})$, so
\begin{equation}
x_p=\sqrt{-\frac{2}{W_0(-2e^{-2})}-1}=1.980,\qquad
g(x_p)=h(x_p)=\frac{x_p}{1+x_p^2}=0.402 .
\end{equation}

\textbf{Q.} You linearized and integrated. Does the original rate equation agree?

\textbf{A.} Equation (\ref{rate}) was integrated in time, without linearization, for levels from $-20$ to $+20\,kT$ spaced by $0.5\,kT$. The potential amplitude was $10^{-3}\,kT/q$. The peak came out at $\omega\tau=1.9803$ with height $0.40237\,q^2D$, in agreement with the closed form to the digits printed in the numerical output.

\section{Reading the curve}

\textbf{Q.} The value is close to 2, where a level at $E_F$ peaks. Is the continuum just that level in disguise?

\textbf{A.} Nearly, but not quite. At the peak, the level in resonance has $f_0=1/x_p$, and so lies at $\varepsilon=\ln(x_p-1)=-0.020$, very near $E_F$. Traps within $2\,kT$ of $E_F$ supply 84\% of the peak loss. The remainder, and the unequal speeds within that window, still matter: the half-height points of the continuum curve are a factor 28.7 apart in frequency, against 13.9 for one relaxation time.

The shift from unity comes from emission, which makes the relaxation times shorter than $\tau$, and not from the continuum as such. If every trap relaxed in the same time $\tau_r$, the denominator would leave the energy integral, and $\int f_0(1-f_0)\,dE/kT=1$ would give $G_p/\omega=q^2D\,h(\omega\tau_r)$. That peaks at $\omega\tau_r=1$, which is $\omega\tau=\tau/\tau_r$, with height $q^2D/2$. Only if $\tau_r$ were equal to $\tau$ would the peak lie at $\omega\tau=1$.

\textbf{Q.} What happens far from the peak? Equation (\ref{main}) seems to let $G_p$ itself grow without limit.

\textbf{A.} At low frequency $\ln(1+x^2)\simeq x^2$, so $g\simeq x/2$: the traps act through their mean relaxation time $\tau/2$. They follow the voltage, and $C_p\to q^2D$. At high frequency $g\simeq(\ln x)/x$, which falls more slowly than the $1/x$ of a single relaxation time, since there are ever faster traps higher in the gap.

The growth of $G_p$ comes from assuming that the continuum has no upper end. If it stops at an energy where the occupancy is $f_a$, the integral runs from $f_a$ to 1:
\begin{equation}
G_p=\frac{q^2D}{\tau}\int_{f_a}^1\frac{x^2f\,df}{1+x^2f^2}
=\frac{q^2D}{2\tau}\ln\frac{1+x^2}{1+x^2f_a^2}
\;\longrightarrow\;\frac{q^2D}{\tau}\ln\frac1{f_a}.
\end{equation}
The conductance then saturates once $xf_a\gg1$, when even the fastest trap is too slow to follow.

\section{From the terminals to the traps}

\textbf{Q.} An instrument does not measure $G_p$. It sees the oxide too.

\textbf{A.} It measures $Y_m=G_m+j\omega C_m$, which is the oxide capacitance $C_{ox}$ in series with the semiconductor admittance $Y_s=G_p+j\omega(C_d+C_p)$, where $C_d$ is the depletion capacitance. This circuit assumes that the series resistance of the bulk and contacts, and any leakage through the oxide, are negligible or have already been removed. Subtracting the oxide impedance, $1/Y_s=1/Y_m-1/(j\omega C_{ox})$, gives
\begin{equation}
Y_s=\frac{j\omega C_{ox}(G_m+j\omega C_m)}{-G_m+j\omega(C_{ox}-C_m)}.
\end{equation}
Multiply above and below by the conjugate of the denominator. The product $(G_m+j\omega C_m)\left[-G_m-j\omega(C_{ox}-C_m)\right]$ has imaginary part $-\omega G_mC_{ox}$. The factor $j\omega C_{ox}$ turns this into the real part $+\omega^2C_{ox}^2G_m$. Hence
\begin{equation}
\frac{G_p}{\omega}=\frac{\omega C_{ox}^2G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}.
\end{equation}

\textbf{Q.} Could I skip this and look for the peak of $G_m/\omega$?

\textbf{A.} No. Solving the same circuit forward, with $L=G_p/\omega$,
\begin{equation}
\frac{G_m}{\omega}=\frac{C_{ox}^2L}{(C_{ox}+C_d+C_p)^2+L^2}.
\end{equation}
At the maximum of $L$ the numerator is stationary, but $C_p$ is falling with frequency. The denominator falls with it, so $G_m/\omega$ is still rising, and its peak lies at a higher frequency.

\section{A gallium oxide capacitor}

\textbf{Q.} Put numbers in, and tell me what I lose by using unity.

\textbf{A.} Take n-type $\beta$-Ga$_2$O$_3$ at 300~K, with a 20~nm gate oxide of relative permittivity 9 grown by atomic layer deposition. Rough values are an effective mass of $0.28\,m_e$, a semiconductor permittivity of 10, $10^{17}$~cm$^{-3}$ donors, taken as fully ionized, and 0.20~eV of upward band bending. Then
\begin{equation}
n_{s0}=10^{17}\,e^{-0.20/0.02585}=4.37\times10^{13}\ \mathrm{cm^{-3}}.
\end{equation}
The capture coefficient is the cross-section, taken as $10^{-16}$~cm$^2$, times the mean thermal speed $\sqrt{8kT/\pi m}=2.03\times10^7$~cm/s. This gives
\begin{equation}
\tau=\frac{1}{(10^{-16})(2.034\times10^{7})(4.367\times10^{13})}\ \mathrm{s}=11.3\ \mu\mathrm{s},
\qquad \frac{x_p}{2\pi\tau}=28.0\ \mathrm{kHz}.
\end{equation}
The condition $\omega\tau=1$ would fall at 14.1~kHz. For $D=10^{12}$~eV$^{-1}$cm$^{-2}$, $q^2D=160.2$~nF/cm$^2$, and the peak height is $0.4024\times160.2=64.5$~nF/cm$^2$. With $C_{ox}=398$ and $C_d=202$~nF/cm$^2$, the uncorrected $G_m/\omega$ peaks at $\omega\tau=2.65$, with a height of only 21.9~nF/cm$^2$.

Now read the corrected peak by the single-relaxation rules, with $n_{s0}$ known. Setting $\omega\tau=1$ makes the cross-section too large by the factor $x_p$, giving $1.98\times10^{-16}$~cm$^2$. Setting the height to $q^2D/2$ gives $D=2(64.5)/160.2\times10^{12}=8.05\times10^{11}$~eV$^{-1}$cm$^{-2}$, which is 20\% below the true value.

\textbf{Q.} A real film is not so tidy. Does 1.98 survive?

\textbf{A.} As a property of the model, yes; as a reading rule, with a margin. The donor density, oxide thickness and $D$ are plausible for such capacitors, but capture cross-sections can differ by orders of magnitude. In the model a different cross-section, if common to all the traps, moves the peak frequency and leaves $x_p$ alone. Cross-sections that vary from trap to trap do change the curve, and so does a non-uniform surface, because both spread the values of $\tau$. Fixed charge in the oxide makes the band bending, and with it $\tau$, vary from place to place. For a Gaussian spread of 40~mV, an assumed value, the average of the local $G_p$ peaks at 2.35, with $\tau$ taken at the mean bending, and its height falls to $0.273\,q^2D$. Using 0.402 would then underestimate $D$ by 32\%. Averaging $G_p$ assumes that the alternating surface potential is the same everywhere. If instead the patches are wide enough that each acts in series with its own part of the oxide and has its own depletion capacitance, the extracted peak lies at 1.77, with height $0.277\,q^2D$. The loss of height is robust; the shift in position depends on the size of the patches.

The other departures, each taken alone with the remaining settings fixed, are as follows.
\begin{itemize}
\item If $D$ grows towards the conduction band as $e^{(E-E_F)/E_0}$ with $E_0=0.10$~eV, the peak moves to 2.70, while its height, relative to $D$ at $E_F$, stays at 0.401. At the old peak, traps with $xf<1$ have rising loss and those with $xf>1$ falling loss, in balance. The slope favours the former.
\item Traps inside the oxide are reached by tunnelling, and their capture time is taken to grow by a factor $e$ every $\hbar/(2\sqrt{2m\Phi})=0.133$~nm. Here $m=0.3\,m_e$, and the barrier $\Phi=1.79$~eV is measured from a trap level at $E_F$: a 1.5~eV band offset plus the 0.29~eV by which $E_F$ lies below the band edge at the surface. A density of $3\times10^{18}$~eV$^{-1}$cm$^{-3}$ adds slow loss. The peak moves down to 1.85 and up in height to $0.438\,q^2D$. With the barrier measured from the band edge instead, 1.5~eV, the length is 0.145~nm and the peak is at 1.84 with height $0.441\,q^2D$.
\item A gate signal of 25~mV amplitude puts 14.4~mV on the surface, which is not small against $kT/q=25.9$~mV. A sinusoid of that fixed amplitude imposed at the surface gives a peak at 2.06, with height 0.392. Driving the whole nonlinear circuit from the gate at 25~mV amplitude gives an extracted peak at 2.01, with height 0.390.
\item If the traps extend only $3\,kT$ either side of $E_F$, the peak is at 2.06, with height 0.381.
\end{itemize}
These shifts were not computed in combination, and they need not add.

\textbf{Q.} And the assumptions about the semiconductor itself?

\textbf{A.} They are safer here. With a gap of about 4.8~eV, the estimated thermal hole emission time for a trap at $E_F$ is more than $10^{50}$~s, so exchange with the valence band can be dropped in the dark. The wide gap leaves an enormous margin; in a narrow-gap semiconductor this exchange would have to be checked. A cautious estimate of the time the surface electrons need to rearrange is the dielectric relaxation time at their own density. It is about 1.3~ns for a mobility of 100~cm$^2$/Vs, already far shorter than $\tau$. The leading degeneracy correction in the bulk is about 1\%. Incomplete ionization of the donors is larger: for a donor depth of 20 to 40~meV the bulk electron density at 300~K is 10 to 17\% below $10^{17}$~cm$^{-3}$, which brings the peak from 28~kHz down to 23--26~kHz without changing $x_p$. The depletion charge puts 0.09~MV/cm across the oxide, a small load beside the several MV/cm that a good gate oxide withstands, though other charges in the oxide or at the interface would change it.

Temperature matters more for the instrument than for the rule. At 500~K, with the band bending and cross-section held fixed, the larger $n_{s0}$ and thermal speed move the peak to about 800~kHz. Series resistance then matters: 0.031~$\Omega$\,cm$^2$, as from 0.5~mm of material at this doping and a mobility of 100~cm$^2$/Vs, left uncorrected, would put the extracted peak at $\omega\tau=2.52$ with height $0.488\,q^2D$, against 1.99 and $0.405\,q^2D$ at 300~K. In the ideal model its position in $\omega\tau$ does not change, because equation (\ref{main}) contains temperature through $\tau$ alone. In a real film it can still move somewhat, since the effect of a given potential spread, slope of $D$ or signal amplitude depends on its size relative to $kT$.

\section*{Computed results}
\begin{verbatim}
Peak omega*tau, closed form: 1.98029
Peak omega*tau, energy sum: 1.98029
Peak omega*tau, time simulation: 1.9803
Peak height / (q^2 D): 0.40237
Height from time simulation: 0.40237
Loss / (q^2 D) at omega*tau = 1: 0.3466
Level at E_F alone, simulated peak: 2.0000
Level 1 kT below E_F, simulated peak: 1.3679
Resonant level at peak, E-E_F: -0.0199 kT
Peak loss from traps within 2 kT: 84.2 %
Half-height frequency ratio, continuum: 28.7
Same ratio, one relaxation time: 13.9
Temperature: 300 K; kT: 0.02585 eV
Donors: 1.0e+17 cm^-3; band bending: 0.20 eV
Mass: 0.28 m_e; permittivity: 10; gap: 4.8 eV
Oxide: 20 nm, permittivity 9
Trap density D: 1.00e+12 eV^-1 cm^-2
Capture cross-section: 1.00e-16 cm^2
Mean thermal speed: 2.034e+07 cm/s
Surface electron density: 4.367e+13 cm^-3
Fermi level below band edge at surface: 0.293 eV
Capture time tau: 11.26 us
Peak frequency: 27.99 kHz
Frequency where omega*tau = 1: 14.13 kHz
q^2 D: 160.2 nF/cm^2
Peak Gp/omega: 64.47 nF/cm^2
Oxide capacitance: 398.4 nF/cm^2
Depletion capacitance: 201.7 nF/cm^2
Raw Gm/omega peak, omega*tau: 2.651
Raw Gm/omega peak: 21.85 nF/cm^2
Cross-section by unity rule: 1.980e-16 cm^2
Cross-section by continuum rule: 1.000e-16 cm^2
D by unity rule: 8.047e+11 eV^-1 cm^-2
D by continuum rule: 1.000e+12 eV^-1 cm^-2
Neglected effects: peak omega*tau, height/(q^2 D)
Traps only within 3 kT: 2.058, 0.3810
Potential spread 40 mV: 2.349, 0.2730
D slope energy 0.10 eV: 2.699, 0.4008
Oxide traps: 3.0e+18 eV^-1 cm^-3
Oxide band offset: 1.5 eV; mass: 0.3 m_e
Tunnelling length 1/(2 kappa): 0.133 nm
With oxide traps: 1.853, 0.4376
Gate signal amplitude: 25 mV
Surface signal amplitude: 14.4 mV
With this amplitude: 2.056, 0.3917
log10(hole emission time / s): 64
Bulk degeneracy correction: 0.95 %
Mobility: 100 cm2/Vs
Surface dielectric relaxation: 1.27 ns
Oxide field from depletion charge: 0.088 MV/cm
Peak frequency at 500 K, same bending: 798 kHz
\end{verbatim}
